# Light Electrons and Flat Valence Bands in Beta-Gallium Oxide: verification in Python

```python
"""Electron mass and flat valence bands of beta-Ga2O3 from Ga-s/O-p hopping.

Result under test: with T(k) the Ga-s/O-p hopping matrix, at least
3*N_O - N_Ga valence bands are exactly flat, while the conduction edge has
  hbar^2 (1/m)_ij = Hessian_ij(lambda) / (2*gap - split),
lambda being the lowest eigenvalue of T T^dagger and split the Ga-s minus
O-p level. Its leading part is (2/N_Ga) sum_O B_O^2, where
B_O = sum over bonds of V*d*u*u^T (V hopping, d length, u direction).
Lengths are in nm, energies in eV; x is along a, y along b, z along c*.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf

HB2M = const.hbar**2 / const.m_e / const.e * 1e18   # hbar^2/m_e, eV nm^2
GAP = 4.8                # rough gap, eV
ETA_SS, ETA_SP, ETA_PPS, ETA_PPP = -1.32, 1.42, 2.22, -0.63  # Harrison
O_S_LEVEL = -15.0        # rough O 2s level relative to O 2p, eV
GA_P_ABOVE_S = 6.0       # rough Ga 4p minus Ga 4s, eV
GA_GA_HOP = -0.3         # round trial Ga-Ga s hopping, eV
REF_BOND = 0.195         # reference Ga-O length, nm

# ---------- crystal: rounded cell and atomic coordinates ----------
a, b, c, beta = 1.22, 0.304, 0.580, np.radians(103.8)
conventional = np.array([[a, 0, 0], [0, b, 0],
                         [c*np.cos(beta), 0, c*np.sin(beta)]])
primitive = np.array([(conventional[0] + conventional[1]) / 2,
                      (conventional[1] - conventional[0]) / 2,
                      conventional[2]])
fractional = np.array([[0.091, 0.0, 0.795], [0.159, 0.5, 0.314],
                       [0.165, 0.0, 0.110], [0.173, 0.0, 0.563],
                       [-0.004, 0.5, 0.257]])       # Ga1 Ga2 O1 O2 O3
positions = np.array([sign * (f @ conventional)
                      for f in fractional for sign in (1, -1)])
N_GA, N_O = 4, 6
shifts = np.array([[i, j, k] for i in range(-3, 4) for j in range(-3, 4)
                   for k in range(-3, 4)]) @ primitive
ga_o, o_o, ga_ga = [], [], []
for i in range(10):
    for j in range(10):
        vectors = positions[j] - positions[i] + shifts
        for d in vectors[np.linalg.norm(vectors, axis=1) < 0.36]:
            r = np.linalg.norm(d)
            if r < 0.01:
                continue
            if (i < N_GA) != (j < N_GA):
                if r < 0.23:
                    ga_o.append((i, j, d, r))
            elif i < N_GA:
                ga_ga.append((i, j, d, r))
            else:
                o_o.append((i, j, d, r))
coordination = [sum(bond[0] == 2*s for bond in ga_o) for s in range(5)]
assert coordination == [4, 6, 3, 4, 3]

# ---------- trial atomic overlaps: spherical Ga+ and O- ions ----------
# The small def2-SVP basis leaves the O- 2p level unbound, so the overlaps
# and the O-O hopping scaled from them are only trial values. Larger bases
# with diffuse functions give about 0.31 for Ga4s-O2p at 0.195 nm, 0.11 and
# 0.05 for O2p-O2p sigma and pi at 0.28 nm, and an O-O sigma hopping near
# 1.0 eV there instead of 0.66 eV.
ga_mol = gto.M(atom="Ga 0 0 0", basis="def2-svp", charge=1, verbose=0)
ga_scf = scf.RHF(ga_mol)
ga_scf.kernel()
ga_4s = ga_scf.mo_coeff[:, 14]
o_mol = gto.M(atom="O 0 0 0", basis="def2-svp", verbose=0)
o_occ = np.zeros(o_mol.nao)
o_occ[:2], o_occ[2:5] = 2.0, 5.0 / 3.0
o_scf = scf.RHF(o_mol)
o_scf.get_occ = lambda *args, **kwargs: o_occ.copy()
o_scf.kernel()
o_2p = o_scf.mo_coeff[:, 2:5]
assert ga_scf.converged and o_scf.converged


def overlap_with_oxygen(mol, coeff, r):
    moved = gto.M(atom=f"O 0 0 {10*r:.6f}", basis="def2-svp", verbose=0)
    return coeff.T @ gto.intor_cross("int1e_ovlp", mol, moved) @ o_2p


overlap_sp = np.linalg.norm(overlap_with_oxygen(ga_mol, ga_4s, REF_BOND))
oo_grid = np.linspace(0.24, 0.36, 7)
oo_svd = np.array([np.linalg.svd(overlap_with_oxygen(o_mol, o_2p, r),
                                 compute_uv=False) for r in oo_grid])
assert np.all(abs(oo_svd[:, 1] - oo_svd[:, 2]) < 1e-4)   # the pi pair
V_REF = ETA_SP * HB2M / REF_BOND**2
hop_per_overlap = V_REF / overlap_sp


def oo_hoppings(r):
    sigma = hop_per_overlap * np.interp(r, oo_grid, oo_svd[:, 0])
    pi = -hop_per_overlap * np.interp(r, oo_grid, oo_svd[:, 1])
    return sigma, pi


assert oo_hoppings(0.28)[0] < V_REF

# ---------- Hamiltonian in an s, px, py, pz basis on every atom ----------


def bond_block(u, ss=0.0, sp=0.0, pps=0.0, ppp=0.0):
    block = np.zeros((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * u
    block[1:, 0] = -sp * u
    block[1:, 1:] = np.outer(u, u) * (pps - ppp) + np.eye(3) * ppp
    return block


blocks_gao = [(i, j, d, bond_block(d/r, *(eta * HB2M / r**2 for eta in
               (ETA_SS, ETA_SP, ETA_PPS, ETA_PPP)))) for i, j, d, r in ga_o]
blocks_oo = [(i, j, d, bond_block(d/r, pps=oo_hoppings(r)[0],
              ppp=oo_hoppings(r)[1])) for i, j, d, r in o_o]
blocks_gg = [(i, j, d, bond_block(d/r, ss=GA_GA_HOP))
             for i, j, d, r in ga_ga]


def bands(kpoints, split, o_s=False, ga_p=False, oo=False, gg=False):
    k = np.atleast_2d(kpoints)
    h = np.zeros((len(k), 40, 40), complex)
    terms = blocks_gao + (blocks_oo if oo else []) + (blocks_gg if gg else [])
    for i, j, d, block in terms:
        phase = np.exp(1j * (k @ d))[:, None, None]
        h[:, 4*i:4*i+4, 4*j:4*j+4] += phase * block
    levels, active = np.zeros(40), []
    for atom in range(10):
        is_ga = atom < N_GA
        levels[4*atom] = split if is_ga else O_S_LEVEL
        levels[4*atom+1:4*atom+4] = split + GA_P_ABOVE_S if is_ga else 0.0
        if is_ga or o_s:
            active.append(4*atom)
        if not is_ga or ga_p:
            active.extend(range(4*atom + 1, 4*atom + 4))
    h[:, np.arange(40), np.arange(40)] += levels
    h = h[:, active][:, :, active]
    assert np.allclose(h, h.conj().transpose(0, 2, 1))
    return np.linalg.eigvalsh(h)


def n_valence(options):
    return N_O * (4 if options.get("o_s") else 3)


def fitted_split(**options):
    nv = n_valence(options)

    def miss(split):
        e = bands(np.zeros(3), split, **options)[0]
        return e[nv] - e[nv-1] - GAP
    return brentq(miss, -6.0 if options.get("o_s") else 0.0, 20.0)


def numerical_hessian(split, step=0.05, **options):
    nv, unit = n_valence(options), np.eye(3) * step
    result = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            pts = [unit[i] + unit[j], unit[i] - unit[j],
                   unit[j] - unit[i], -unit[i] - unit[j]]
            e = bands(np.array(pts), split, **options)[:, nv]
            result[i, j] = (e[0] - e[1] - e[2] + e[3]) / (4 * step**2)
    return result


# ---------- derived formula for the conduction mass ----------
def hopping_matrix(k):
    t = np.zeros((N_GA, 3*N_O), complex)
    for i, j, d, r in ga_o:
        if i < N_GA:
            o = 3 * (j - N_GA)
            t[i, o:o+3] += ETA_SP * HB2M / r**3 * d * np.exp(1j * (k @ d))
    return t


T0 = hopping_matrix(np.zeros(3))
T1 = np.zeros((3, N_GA, 3*N_O), complex)
T2 = np.zeros((3, 3, N_GA, 3*N_O), complex)
for i, j, d, r in ga_o:
    if i < N_GA:
        o = 3 * (j - N_GA)
        t = ETA_SP * HB2M / r**3 * d
        for p in range(3):
            T1[p, i, o:o+3] += 1j * d[p] * t
            for q in range(3):
                T2[p, q, i, o:o+3] -= d[p] * d[q] * t
lam, vec = np.linalg.eigh(T0 @ T0.conj().T)
ground = vec[:, 0]
M1 = [T1[p] @ T0.conj().T + T0 @ T1[p].conj().T for p in range(3)]
hess_lambda = np.zeros((3, 3))
for p in range(3):
    for q in range(3):
        m2 = (T2[p, q] @ T0.conj().T + T0 @ T2[p, q].conj().T
              + T1[p] @ T1[q].conj().T + T1[q] @ T1[p].conj().T)
        value = ground.conj() @ m2 @ ground
        for n in range(1, N_GA):
            value += 2 * np.real((ground.conj() @ M1[p] @ vec[:, n])
                                 * (vec[:, n].conj() @ M1[q] @ ground)
                                 ) / (lam[0] - lam[n])
        hess_lambda[p, q] = np.real(value)
split0 = fitted_split()
assert abs(split0 - (GAP - lam[0] / GAP)) < 1e-8
hess_formula = hess_lambda / (2*GAP - split0)
hess_numeric = numerical_hessian(split0)
assert np.max(abs(hess_formula - hess_numeric)) < 2e-3*hess_numeric.max()
principal = np.sort(HB2M / np.linalg.eigvalsh(hess_numeric))
assert principal[0] > 0 and principal[-1] / principal[0] < 1.5

# ---------- bond tensors of the three oxygen sites ----------
bond_tensors = []
for site in (4, 6, 8):
    tensor = np.zeros((3, 3))
    for i, j, d, r in ga_o:
        if i == site:
            hopping, direction = ETA_SP * HB2M / r**2, d / r
            tensor += hopping * r * np.outer(direction, direction)
    bond_tensors.append(tensor)
squares = [tensor @ tensor for tensor in bond_tensors]
leading = 2 / N_GA * 2 * sum(squares) / (2*GAP - split0)
assert np.all(abs(np.diag(leading) / np.diag(hess_numeric) - 1) < 0.3)


def spread(matrix):
    values = np.linalg.eigvalsh(matrix)
    return values[-1] / values[0]


normals = [np.linalg.eigh(tensor)[1][:, 0] for tensor in bond_tensors]
normal_angle = np.degrees(np.arccos(abs(normals[0] @ normals[2])))
assert spread(squares[0]) > 10 and spread(squares[2]) > 10
assert normal_angle > 60 and spread(sum(squares)) < 1.3
assert spread(squares[0] + squares[1]) > 2

# ---------- flat bands and the conduction-band relation ----------
reciprocal = 2*np.pi*np.linalg.inv(primitive).T
random_k = np.random.default_rng(4).random((20, 3)) @ reciprocal
for k, energies in zip(random_k, bands(random_k, split0)):
    assert np.sum(abs(energies) < 1e-9) == 3*N_O - N_GA
    t = hopping_matrix(k)
    lambdas = np.linalg.eigvalsh(t @ t.conj().T)
    upper = split0/2 + np.sqrt(split0**2/4 + lambdas)
    assert np.allclose(energies[-N_GA:], upper, atol=1e-9)
mesh = np.array([[i, j, k] for i in range(8) for j in range(8)
                 for k in range(8)]) / 8 @ reciprocal


def edge_widths(**options):
    e = bands(mesh, fitted_split(**options), **options)
    nv = n_valence(options)
    return np.ptp(e[:, nv-1]), np.ptp(e[:, nv])


width_core = edge_widths()
width_oo = edge_widths(oo=True)
width_gp = edge_widths(ga_p=True)
width_both = edge_widths(oo=True, ga_p=True)
assert width_core[0] < 1e-9 and width_core[1] > 1.0
assert width_oo[0] < width_oo[1]

# ---------- neglected effects on the electron ----------
variants = {}
for label, options in (("O 2s", dict(o_s=True)), ("Ga-Ga", dict(gg=True)),
                       ("O 2s + Ga-Ga", dict(o_s=True, gg=True))):
    h = numerical_hessian(fitted_split(**options), **options)
    variants[label] = HB2M / np.linalg.eigvalsh(h)
dos_mass = np.prod(principal)**(1/3)
density, temperature = 1e19, 300.0
k_fermi = (3*np.pi**2 * density * 1e-21)**(1/3)
fermi = HB2M * k_fermi**2 / (2*dos_mass)
n_c = 2*(dos_mass*const.m_e*const.k*temperature
         / (2*np.pi*const.hbar**2))**1.5 * 1e-6
e_axes = bands(np.eye(3)*k_fermi, split0)[:, 18] - GAP
parabolic = np.diag(hess_numeric) * k_fermi**2 / 2
nonparabolic = 100 * (1 - np.mean(e_axes / parabolic))
EPS_INF, EPS_0, PHONON = 3.6, 10.5, 0.05     # rough values; phonon in eV
rydberg = const.value("Rydberg constant times hc in eV")
froehlich = np.sqrt(rydberg*dos_mass/PHONON) * (1/EPS_INF - 1/EPS_0)

# ---------- output ----------
print(f"Cell a, b, c (nm): {a:.3f} {b:.3f} {c:.3f}; "
      f"beta (deg): {np.degrees(beta):.1f}")
print("Ga neighbours/O neighbours Ga1 Ga2 O1 O2 O3:", coordination)
lengths = [bond[3] for bond in ga_o]
print(f"Ga-O bond range (nm): {min(lengths):.4f} to {max(lengths):.4f}")
print(f"hbar^2/m_e (eV nm^2): {HB2M:.5f}")
print(f"V_sp at {REF_BOND} nm (eV): {V_REF:.3f}")
print(f"Ga4s-O2p sigma overlap at {REF_BOND} nm: {overlap_sp:.4f}")
print(f"O2p-O2p sigma, pi overlap at 0.28 nm: "
      f"{np.interp(0.28, oo_grid, oo_svd[:, 0]):.4f} "
      f"{np.interp(0.28, oo_grid, oo_svd[:, 1]):.4f}")
print("O-O sigma, pi hopping at 0.28 nm (eV): %.3f %.3f" % oo_hoppings(0.28))
print(f"Chosen gap (eV): {GAP:.2f}; fitted split (eV): {split0:.4f}")
print("lambda at Gamma (eV^2):", np.round(lam, 3))
print("Lowest Ga-s amplitudes:", np.round(abs(ground), 4))
for name, tensor, square in zip(("O1", "O2", "O3"), bond_tensors, squares):
    print(name, "B eigenvalues (eV nm):",
          np.round(np.linalg.eigvalsh(tensor), 4))
    print(name, "B^2 xx yy zz xz (eV^2 nm^2):",
          np.round([*np.diag(square), square[0, 2]], 4))
print("Sum B^2 xx yy zz xz (eV^2 nm^2), one of each O:",
      np.round([*np.diag(sum(squares)), sum(squares)[0, 2]], 4))
print(f"Angle between O1 and O3 plane normals (deg): {normal_angle:.1f}")
print(f"Sum B^2 max/min: {spread(sum(squares)):.3f}; "
      f"without O3: {spread(squares[0] + squares[1]):.3f}")
print("Leading-formula masses a b c* (m_e):",
      np.round(HB2M / np.diag(leading), 4))
print("Full-formula masses a b c* (m_e):",
      np.round(HB2M / np.diag(hess_formula), 4))
print("Diagonalized masses a b c* (m_e):",
      np.round(HB2M / np.diag(hess_numeric), 4))
print("Principal masses (m_e):", np.round(principal, 4),
      f"ratio {principal[-1]/principal[0]:.3f}")
print("Exactly flat valence bands:", 3*N_O - N_GA, "of", 3*N_O)
for name, width in (("core", width_core), ("with O-O", width_oo),
                    ("with Ga 4p", width_gp), ("with both", width_both)):
    print(f"Top valence, lowest conduction width {name} (eV): "
          f"{width[0]:.3f} {width[1]:.3f}")
print(f"Trial O 2s level (eV): {O_S_LEVEL:.1f}; Ga 4p above 4s (eV): "
      f"{GA_P_ABOVE_S:.1f}; Ga-Ga hop (eV): {GA_GA_HOP:.1f}")
for name, masses in variants.items():
    print(f"Principal masses with {name} (m_e):", np.round(masses, 4))
print(f"Density-of-states mass (m_e): {dos_mass:.4f}")
print(f"Density (cm^-3): {density:.1e}; N_c at 300 K (cm^-3): {n_c:.3e}")
print(f"Zero-temperature Fermi energy (eV): {fermi:.4f}; "
      f"kT at 300 K (eV): {const.k*temperature/const.e:.4f}")
print(f"Fermi wavevector (nm^-1): {k_fermi:.4f}; "
      f"energy below parabola (%): {nonparabolic:.2f}")
print(f"Rough eps_inf, eps_0: {EPS_INF} {EPS_0}; phonon (eV): {PHONON}")
print(f"Froehlich coupling: {froehlich:.3f}; "
      f"weak-coupling mass factor: {1 + froehlich/6:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Cell a, b, c (nm): 1.220 0.304 0.580; beta (deg): 103.8
Ga neighbours/O neighbours Ga1 Ga2 O1 O2 O3: [4, 6, 3, 4, 3]
Ga-O bond range (nm): 0.1835 to 0.2075
hbar^2/m_e (eV nm^2): 0.07620
V_sp at 0.195 nm (eV): 2.846
Ga4s-O2p sigma overlap at 0.195 nm: 0.2247
O2p-O2p sigma, pi overlap at 0.28 nm: 0.0523 0.0073
O-O sigma, pi hopping at 0.28 nm (eV): 0.663 -0.093
Chosen gap (eV): 4.80; fitted split (eV): 4.2996
lambda at Gamma (eV^2): [ 2.402 31.672 45.726 66.586]
Lowest Ga-s amplitudes: [0.5106 0.5106 0.4892 0.4892]
O1 B eigenvalues (eV nm): [0.0751 0.6866 0.9446]
O1 B^2 xx yy zz xz (eV^2 nm^2): [0.0063 0.4714 0.8915 0.0243]
O2 B eigenvalues (eV nm): [0.5592 0.6263 0.9796]
O2 B^2 xx yy zz xz (eV^2 nm^2): [ 0.6346  0.3128  0.7172 -0.2806]
O3 B eigenvalues (eV nm): [0.0033 0.8063 0.9271]
O3 B^2 xx yy zz xz (eV^2 nm^2): [0.8204 0.6501 0.0391 0.1791]
Sum B^2 xx yy zz xz (eV^2 nm^2), one of each O: [ 1.4613  1.4343  1.6478 -0.0773]
Angle between O1 and O3 plane normals (deg): 76.1
Sum B^2 max/min: 1.169; without O3: 2.897
Leading-formula masses a b c* (m_e): [0.2764 0.2816 0.2451]
Full-formula masses a b c* (m_e): [0.3096 0.3159 0.2559]
Diagonalized masses a b c* (m_e): [0.3097 0.3159 0.256 ]
Principal masses (m_e): [0.2436 0.3159 0.33  ] ratio 1.354
Exactly flat valence bands: 14 of 18
Top valence, lowest conduction width core (eV): 0.000 4.414
Top valence, lowest conduction width with O-O (eV): 0.596 3.622
Top valence, lowest conduction width with Ga 4p (eV): 0.000 3.952
Top valence, lowest conduction width with both (eV): 0.861 3.363
Trial O 2s level (eV): -15.0; Ga 4p above 4s (eV): 6.0; Ga-Ga hop (eV): -0.3
Principal masses with O 2s (m_e): [1.767  1.0094 0.5608]
Principal masses with Ga-Ga (m_e): [0.2317 0.2279 0.1834]
Principal masses with O 2s + Ga-Ga (m_e): [0.5752 0.5215 0.3437]
Density-of-states mass (m_e): 0.2940
Density (cm^-3): 1.0e+19; N_c at 300 K (cm^-3): 3.999e+18
Zero-temperature Fermi energy (eV): 0.0576; kT at 300 K (eV): 0.0259
Fermi wavevector (nm^-1): 0.6665; energy below parabola (%): 1.33
Rough eps_inf, eps_0: 3.6 10.5; phonon (eV): 0.05
Froehlich coupling: 1.633; weak-coupling mass factor: 1.272
ALL CHECKS PASSED
```
